# Particle-hole symmetry and the constant IE + EA of alternant hydrocarbons: a numerical check

```python
"""
Result under test: in the Pariser-Parr-Pople (PPP) model of a neutral alternant
hydrocarbon with common carbon parameters, IE + EA = 2 W - U.
  W   energy to remove an electron from an isolated singly occupied pi site (eV)
  U   repulsion of two electrons on one site (eV)
  hop real matrix of hopping elements (eV), -t between bonded sites
  V   repulsion between different sites (eV), acting on net charges n_i - 1
  IE = E(N-1) - E(N),  EA = E(N) - E(N+1),  N = number of sites
Energies come from exact diagonalization of the Hamiltonian as defined.
Lengths are in nm.
"""
from itertools import combinations
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh
from scipy.optimize import minimize
from scipy import constants as const

W, U, T, BOND = 11.2, 11.0, 2.4, 0.14
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
HARTREE = const.physical_constants["Hartree energy in eV"][0]
predicted = 2 * W - U
rng = np.random.default_rng(7)


def distances(xy):
    return np.linalg.norm(xy[:, None] - xy[None], axis=-1)


def ohno(d):
    v = U / np.sqrt(1 + (U * d / COULOMB) ** 2)
    np.fill_diagonal(v, 0)
    return v


def mataga(d):
    v = 1 / (1 / U + d / COULOMB)
    np.fill_diagonal(v, 0)
    return v


def bonded(xy):
    d = distances(xy)
    return ((d > 0.01) & (d < 0.15)).astype(float)


def spin_sector(hop, n):
    """Occupations and hopping matrix for n electrons of one spin."""
    size = len(hop)
    states = list(combinations(range(size), n))
    index = {s: k for k, s in enumerate(states)}
    occ = np.zeros((len(states), size))
    rows, cols, vals = [], [], []
    pairs = [(i, j) for i in range(size) for j in range(size)
             if i != j and hop[i, j] != 0]
    for k, s in enumerate(states):
        occ[k, list(s)] = 1
        for i, j in pairs:
            if j in s and i not in s:
                low, high = min(i, j), max(i, j)
                sign = (-1) ** sum(low < m < high for m in s)
                new = tuple(sorted([m for m in s if m != j] + [i]))
                rows.append(index[new])
                cols.append(k)
                vals.append(sign * hop[i, j])
    shape = (len(states), len(states))
    return occ, sp.coo_matrix((vals, (rows, cols)), shape=shape).tocsr()


def hamiltonian(hop, V, electrons, site=None):
    """PPP matrix at lowest |Sz|; site adds site_i * (n_i - 1)."""
    up, t_up = spin_sector(hop, (electrons + 1) // 2)
    dn, t_dn = spin_sector(hop, electrons // 2)
    n = up[:, None, :] + dn[None, :, :]
    q = n - 1
    diag = -W * n.sum(-1) + U * up @ dn.T + 0.5 * ((q @ V) * q).sum(-1)
    if site is not None:
        diag = diag + q @ site
    h = sp.kron(t_up, sp.identity(len(dn))) + sp.kron(sp.identity(len(up)), t_dn)
    return (h + sp.diags(diag.ravel())).tocsr(), n.reshape(-1, len(hop))


def ground(h):
    if h.shape[0] <= 500:
        e, v = np.linalg.eigh(h.toarray())
    else:
        start = np.random.default_rng(1).normal(size=h.shape[0])
        e, v = eigsh(h, k=1, which="SA", v0=start, ncv=30, tol=1e-10)
    return e[0], v[:, 0]


def energy(hop, V, electrons, site=None):
    return ground(hamiltonian(hop, V, electrons, site)[0])[0]


def ie_ea(hop, V):
    n = len(hop)
    e = [energy(hop, V, m) for m in (n - 1, n, n + 1)]
    return e[0] - e[1], e[1] - e[2]


# ---------- molecular graphs ----------
def chain(n):
    k = np.arange(n)
    return np.column_stack([k * BOND * np.sqrt(3) / 2, (k % 2) * BOND / 2])


def polygon(n, radius, start):
    a = np.radians(start) + 2 * np.pi * np.arange(n) / n
    return radius * np.column_stack([np.cos(a), np.sin(a)])


ring = polygon(6, BOND, 30)
second = ring + [np.sqrt(3) * BOND, 0]
new_atoms = [p for p in second if np.min(np.linalg.norm(ring - p, axis=1)) > 0.01]
naphthalene = np.vstack([ring, new_atoms])
vinyl = BOND * np.array([[0, 2], [np.sqrt(3) / 2, 2.5]])
r5 = BOND / (2 * np.sin(np.pi / 5))
fulvene = np.vstack([polygon(5, r5, 90), [[0, r5 + BOND]]])
shapes = {
    "ethylene": chain(2), "allyl": chain(3), "butadiene": chain(4),
    "trimethylenemethane": np.vstack([[[0, 0]], polygon(3, BOND, 90)]),
    "hexatriene": chain(6), "benzene": ring,
    "styrene": np.vstack([ring, vinyl]), "naphthalene": naphthalene}
ALTERNATION = 0.1
hops, reps = {}, {}
for name, xy in shapes.items():
    hops[name] = -T * bonded(xy)
    reps[name] = ohno(distances(xy))
    if name in ("butadiene", "hexatriene"):
        for i in range(len(xy) - 1):
            hops[name][i, i + 1] *= 1 + ALTERNATION * (-1) ** i
            hops[name][i + 1, i] = hops[name][i, i + 1]
assert len(naphthalene) == 10 and bonded(naphthalene).sum() == 22

# ---------- operator identity in the complete Fock space of four sites ----------
modes = 8
lower, parity = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
ann = []
for m in range(modes):
    op = np.eye(1)
    for k in range(modes):
        op = np.kron(op, parity if k < m else lower if k == m else np.eye(2))
    ann.append(op)
num = [a.T @ a for a in ann]
site_n = [num[2 * i] + num[2 * i + 1] for i in range(4)]
one = np.eye(2 ** modes)
rand_hop = np.zeros((4, 4))
for i in range(3):
    rand_hop[i, i + 1] = rand_hop[i + 1, i] = -rng.uniform(1, 4)
rand_V = np.triu(rng.uniform(1, 7, (4, 4)), 1)
rand_V = rand_V + rand_V.T


def fock_h(hop):
    h = sum(-W * site_n[i] + U * num[2 * i] @ num[2 * i + 1] for i in range(4))
    for i in range(4):
        for j in range(4):
            if i != j:
                h = h + 0.5 * rand_V[i, j] * (site_n[i] - one) @ (site_n[j] - one)
                for s in (0, 1):
                    h = h + hop[i, j] * ann[2 * i + s].T @ ann[2 * j + s]
    return h


conj = one.astype(complex)
for m in range(modes):
    a = ann[m]
    conj = conj @ (a + a.T if (m // 2) % 2 == 0 else 1j * (a - a.T))
total_n = sum(site_n)
h_fock = fock_h(rand_hop)
centred = sum(U * (num[2 * i] - one / 2) @ (num[2 * i + 1] - one / 2)
              for i in range(4))
for i in range(4):
    for j in range(4):
        if i != j:
            centred = centred + 0.5 * rand_V[i, j] * (
                site_n[i] - one) @ (site_n[j] - one)
            for s in (0, 1):
                centred = centred + rand_hop[i, j] * ann[2*i+s].T @ ann[2*j+s]
rebuilt = centred - (W - U / 2) * (total_n - 4 * one) + 4 * (U / 4 - W) * one
assert np.abs(rebuilt - h_fock).max() < 1e-10
assert np.abs(conj @ conj.conj().T - one).max() < 1e-12
for m in range(modes):
    s = 1 if (m // 2) % 2 == 0 else -1
    image = conj @ ann[m] @ conj.conj().T
    assert np.abs(image + s * ann[m].T).max() < 1e-12   # common sign -1
assert np.abs(conj @ centred @ conj.conj().T - centred).max() < 1e-10


def identity_error(h):
    image = conj @ h @ conj.conj().T
    return np.abs(image - h - predicted * (total_n - 4 * one)).max()


fock_error = identity_error(h_fock)
bad_hop = rand_hop.copy()
bad_hop[0, 2] = bad_hop[2, 0] = 0.2
fock_broken = identity_error(fock_h(bad_hop))
assert fock_error < 1e-10 and fock_broken > 0.1
counts = np.rint(np.diag(total_n)).astype(int)
for m in (3, 4, 5):
    pick = np.where(counts == m)[0]
    low = np.linalg.eigvalsh(h_fock[np.ix_(pick, pick)])[0]
    assert abs(low - energy(rand_hop, rand_V, m)) < 1e-9

print(f"W = {W:.1f} eV, U = {U:.1f} eV, t = {T:.1f} eV (rough, round)")
print(f"bond length = {BOND:.2f} nm; chain alternation of t = {ALTERNATION:.0%}")
print(f"predicted IE+EA = 2W-U = {predicted:.4f} eV = {predicted/HARTREE:.5f} Ha")
print(f"midpoint W-U/2 = {predicted/2:.4f} eV")
print(f"Fock-space identity, largest error = {fock_error:.1e} eV")
print(f"same with 0.2 eV same-sublattice hopping = {fock_broken:.2f} eV")

# ---------- exact energies of the molecules ----------
print("molecule: sites, IE, EA, IE-EA, IE+EA (eV)")
results = {}
for name in shapes:
    adj = (hops[name] != 0).astype(float)
    for p in range(1, len(adj) + 1, 2):          # no odd closed walks: alternant
        assert np.trace(np.linalg.matrix_power(adj, p)) == 0
    ie, ea = ie_ea(hops[name], reps[name])
    results[name] = (ie, ea)
    assert abs(ie + ea - predicted) < 1e-6
    print(f"{name}: {len(adj)}, {ie:.4f}, {ea:.4f}, {ie-ea:.4f}, {ie+ea:.4f}")
ies = [r[0] for r in results.values()]
assert max(ies) - min(ies) > 0.5                 # IE itself is not constant
print(f"spread of IE over the molecules = {max(ies)-min(ies):.3f} eV")
f_ie, f_ea = ie_ea(-T * bonded(fulvene), ohno(distances(fulvene)))
assert abs(f_ie + f_ea - predicted) > 0.05
print(f"fulvene (non-alternant): IE = {f_ie:.4f}, EA = {f_ea:.4f} eV")
print(f"fulvene: IE+EA = {f_ie+f_ea:.4f} eV, off by {f_ie+f_ea-predicted:+.4f} eV")

m_ie, m_ea = ie_ea(hops["benzene"], mataga(distances(ring)))
assert abs(m_ie + m_ea - predicted) < 1e-8
assert abs(m_ie - results["benzene"][0]) > 0.01
print(f"benzene, Mataga-Nishimoto V: IE = {m_ie:.4f}, EA = {m_ea:.4f} eV")

# ---------- whole spectra, double charging, charged reference ----------
hop6, V6 = hops["hexatriene"], reps["hexatriene"]
spec = {m: np.linalg.eigvalsh(hamiltonian(hop6, V6, m)[0].toarray())
        for m in (4, 5, 6, 7, 8)}
pair_error = np.abs(spec[5] - spec[7] - predicted).max()
double_error = np.abs(spec[4] - spec[8] - 2 * predicted).max()
assert pair_error < 1e-8 and double_error < 1e-8
cation_sum = spec[4][0] - spec[6][0]
assert abs(cation_sum - predicted) > 1
print(f"hexatriene: {len(spec[5])} cation-anion level pairs, "
      f"max error {pair_error:.1e} eV")
print(f"hexatriene: E(N-2)-E(N+2) = {spec[4][0]-spec[8][0]:.4f} eV")
print(f"hexatriene cation as reference: IE+EA = {cation_sum:.4f} eV")

# ---------- uniform charge and Hartree-Fock pairing ----------
h8, n8 = hamiltonian(hops["styrene"], reps["styrene"], 8)
density = (ground(h8)[1] ** 2) @ n8
assert np.abs(density - 1).max() < 1e-5
print(f"styrene neutral: largest |n_i-1| = {np.abs(density-1).max():.1e}")


def hartree_fock(hop, V):
    size = len(hop)
    c = np.linalg.eigh(hop)[1][:, :size // 2]
    noise = 0.1 * rng.normal(size=(size, size))
    P = 2 * c @ c.T + (noise + noise.T) / 2
    for _ in range(2000):
        n = np.diag(P)
        F = hop + np.diag(-W + U * n / 2 + V @ (n - 1)) - V * P / 2
        e, c = np.linalg.eigh(F)
        new = 2 * c[:, :size // 2] @ c[:, :size // 2].T
        change = np.abs(new - P).max()
        P = 0.5 * P + 0.5 * new
        if change < 1e-11:
            break
    assert change < 1e-9
    return e[size // 2 - 1], e[size // 2]


homo, lumo = hartree_fock(hops["naphthalene"], reps["naphthalene"])
assert abs(homo + lumo + predicted) < 1e-7
print(f"naphthalene HF: HOMO = {homo:.4f}, LUMO = {lumo:.4f} eV")
print(f"naphthalene HF: -(HOMO+LUMO) = {-(homo+lumo):.4f} eV")

# ---------- separate relaxation of the three charge states ----------
SLOPE, STIFF, SIGMA_BOND = 40.0, 4000.0, 0.150   # eV/nm, eV/nm^2, nm


def butadiene_energy(bonds, electrons):
    angles = np.radians([30, -30, 30])
    steps = np.column_stack([bonds * np.cos(angles), bonds * np.sin(angles)])
    xy = np.vstack([[[0, 0]], np.cumsum(steps, axis=0)])
    hop = np.zeros((4, 4))
    for i in range(3):
        hop[i, i + 1] = hop[i + 1, i] = -(T - SLOPE * (bonds[i] - BOND))
    sigma = 0.5 * STIFF * np.sum((bonds - SIGMA_BOND) ** 2)
    return sigma + energy(hop, ohno(distances(xy)), electrons)


relaxed = {}
for m, start in ((3, [.138, .142, .139]), (4, [.135, .145, .135]),
                 (5, [.143, .137, .141])):
    relaxed[m] = minimize(butadiene_energy, start, args=(m,), method="Nelder-Mead",
                          options=dict(xatol=1e-8, fatol=1e-10, maxiter=900))
    assert relaxed[m].success
shape_gap = np.abs(relaxed[3].x - relaxed[5].x).max()
ad_ie = relaxed[3].fun - relaxed[4].fun
ad_ea = relaxed[4].fun - relaxed[5].fun
v_ie = butadiene_energy(relaxed[4].x, 3) - relaxed[4].fun
v_ea = relaxed[4].fun - butadiene_energy(relaxed[4].x, 5)
assert shape_gap < 1e-5 and abs(ad_ie + ad_ea - predicted) < 1e-6
assert abs(v_ie + v_ea - predicted) < 1e-8 and v_ie - ad_ie > 0.01
print(f"relaxation: dt/dr = -{SLOPE:.0f} eV/nm, K = {STIFF:.0f} eV/nm2, "
      f"sigma bond {SIGMA_BOND:.3f} nm")
for m, label in ((4, "neutral"), (3, "cation"), (5, "anion")):
    b = relaxed[m].x
    print(f"butadiene {label} bonds = {b[0]:.5f}, {b[1]:.5f}, {b[2]:.5f} nm")
print(f"vertical IE, EA, sum = {v_ie:.4f}, {v_ea:.4f}, {v_ie+v_ea:.4f} eV")
print(f"adiabatic IE, EA, sum = {ad_ie:.4f}, {ad_ea:.4f}, {ad_ie+ad_ea:.4f} eV")

# ---------- neglected effects that break the rule ----------
SITE_SHIFT, HOP2 = 0.3, 0.2
hop4, V4 = hops["butadiene"], reps["butadiene"]


def second_hop(name):
    d = distances(shapes[name])
    return HOP2 * ((d > 0.2) & (d < 0.25))


end = np.array([SITE_SHIFT, 0, 0, 0])
base = hamiltonian(hop4, V4, 3)[0]
cation = ground(base)[1]
for label, dhop, dsite in (("end-site energy", 0 * hop4, end),
                           ("2nd-neighbour hop", second_hop("butadiene"), 0 * end)):
    plus = hamiltonian(hop4 + dhop, V4, 3, dsite)[0]
    first = 2 * cation @ ((plus - base) @ cation)
    e_plus = ground(plus)[0]
    e_minus = energy(hop4 - dhop, V4, 3, -dsite)
    shift = e_plus - energy(hop4 + dhop, V4, 5, dsite) - predicted
    assert abs(shift - (e_plus - e_minus)) < 1e-8
    assert abs(shift - first) < 0.02 and abs(shift) > 0.01
    size = SITE_SHIFT if dsite.any() else HOP2
    print(f"butadiene, {label} {size:+.1f} eV: sum shifts {shift:+.4f} eV, "
          f"1st order {first:+.4f}")
for name in ("hexatriene", "benzene", "styrene"):
    h2, n = hops[name] + second_hop(name), len(hops[name])
    shift = energy(h2, reps[name], n - 1) - energy(h2, reps[name], n + 1) - predicted
    print(f"{name}, 2nd-neighbour hop {HOP2:+.1f} eV: sum shifts {shift:+.4f} eV")

# ---------- film: dielectric polarization and neighbouring pi clouds ----------
RADIUS, EPS, HEIGHT, STACK, SIDE = 0.35, 3.0, 0.05, 0.37, 0.70
born = COULOMB / (2 * RADIUS) * (1 - 1 / EPS)
b_ie, b_ea = results["benzene"]
print(f"Born energy (R = {RADIUS} nm, eps = {EPS:.0f}) = {born:.3f} eV")
print(f"benzene gap: gas {b_ie-b_ea:.3f}, film {b_ie-b_ea-2*born:.3f} eV")


def cloud_potential(points, centre):
    """Potential (V) of a ring: core +1, half an electron at +-HEIGHT."""
    value = np.zeros(len(points))
    for x, y in ring:
        for q, z in ((1, 0), (-0.5, HEIGHT), (-0.5, -HEIGHT)):
            r = np.linalg.norm(points - (np.array([x, y, z]) + centre), axis=1)
            value += COULOMB * q / r
    return value


far = cloud_potential(np.array([[0, 0, 10.0]]), np.zeros(3))[0]
assert abs(far / (-6 * HEIGHT ** 2 * COULOMB / 10.0 ** 3) - 1) < 0.01
host = np.column_stack([ring, np.zeros(6)])
face = 2 * cloud_potential(host, np.array([0, 0, STACK])).mean()
side = 2 * cloud_potential(host, np.array([SIDE, 0, 0])).mean()
assert face < 0 < side
print(f"pi-cloud height {HEIGHT} nm; stack {STACK} nm; side by side {SIDE:.2f} nm")
print(f"two stacked neighbours: potential {face:+.3f} V, sum shifts {2*face:+.3f} eV")
print(f"two in-plane neighbours: potential {side:+.3f} V, sum shifts {2*side:+.3f} eV")

thermal = const.k * 300 / const.e
lowest_excitation = min(spec[m][1] - spec[m][0] for m in (5, 6, 7))
assert lowest_excitation > 10 * thermal
print(f"kT at 300 K = {thermal:.4f} eV; lowest hexatriene pi excitation "
      f"= {lowest_excitation:.3f} eV")
MEASURED_ROUGH = 8.0
print(f"rough measured gas-phase sum (rough input) = {MEASURED_ROUGH:.0f} eV; "
      f"model excess = {predicted-MEASURED_ROUGH:.1f} eV")
print(f"W that would give that sum at the same U = {(MEASURED_ROUGH+U)/2:.1f} eV")
print("verified")
```

Running it gives:

```
W = 11.2 eV, U = 11.0 eV, t = 2.4 eV (rough, round)
bond length = 0.14 nm; chain alternation of t = 10%
predicted IE+EA = 2W-U = 11.4000 eV = 0.41894 Ha
midpoint W-U/2 = 5.7000 eV
Fock-space identity, largest error = 1.4e-14 eV
same with 0.2 eV same-sublattice hopping = 0.40 eV
molecule: sites, IE, EA, IE-EA, IE+EA (eV)
ethylene: 2, 12.1633, -0.7633, 12.9266, 11.4000
allyl: 3, 9.9474, 1.4526, 8.4948, 11.4000
butadiene: 4, 10.9808, 0.4192, 10.5617, 11.4000
trimethylenemethane: 4, 10.1026, 1.2974, 8.8051, 11.4000
hexatriene: 6, 10.2635, 1.1365, 9.1270, 11.4000
benzene: 6, 11.3843, 0.0157, 11.3687, 11.4000
styrene: 8, 10.3813, 1.0187, 9.3626, 11.4000
naphthalene: 10, 10.0495, 1.3505, 8.6990, 11.4000
spread of IE over the molecules = 2.216 eV
fulvene (non-alternant): IE = 10.1696, EA = 2.1260 eV
fulvene: IE+EA = 12.2955 eV, off by +0.8955 eV
benzene, Mataga-Nishimoto V: IE = 10.6259, EA = 0.7741 eV
hexatriene: 300 cation-anion level pairs, max error 2.2e-13 eV
hexatriene: E(N-2)-E(N+2) = 22.8000 eV
hexatriene cation as reference: IE+EA = 25.9004 eV
styrene neutral: largest |n_i-1| = 2.8e-11
naphthalene HF: HOMO = -10.1135, LUMO = -1.2865 eV
naphthalene HF: -(HOMO+LUMO) = 11.4000 eV
relaxation: dt/dr = -40 eV/nm, K = 4000 eV/nm2, sigma bond 0.150 nm
butadiene neutral bonds = 0.12904, 0.14384, 0.12904 nm
butadiene cation bonds = 0.13601, 0.13734, 0.13601 nm
butadiene anion bonds = 0.13601, 0.13734, 0.13601 nm
vertical IE, EA, sum = 11.2526, 0.1474, 11.4000 eV
adiabatic IE, EA, sum = 11.0079, 0.3921, 11.4000 eV
butadiene, end-site energy +0.3 eV: sum shifts -0.2221 eV, 1st order -0.2221
butadiene, 2nd-neighbour hop +0.2 eV: sum shifts +0.3265 eV, 1st order +0.3266
hexatriene, 2nd-neighbour hop +0.2 eV: sum shifts +0.4620 eV
benzene, 2nd-neighbour hop +0.2 eV: sum shifts +0.3719 eV
styrene, 2nd-neighbour hop +0.2 eV: sum shifts +0.4960 eV
Born energy (R = 0.35 nm, eps = 3) = 1.371 eV
benzene gap: gas 11.369, film 8.626 eV
pi-cloud height 0.05 nm; stack 0.37 nm; side by side 0.70 nm
two stacked neighbours: potential -0.459 V, sum shifts -0.918 eV
two in-plane neighbours: potential +0.076 V, sum shifts +0.153 eV
kT at 300 K = 0.0259 eV; lowest hexatriene pi excitation = 1.834 eV
rough measured gas-phase sum (rough input) = 8 eV; model excess = 3.4 eV
W that would give that sum at the same U = 9.5 eV
verified
```
